# When a staggered mesh removes the 1/N error of RPA: verification in Python

```python
# Staggered-mesh RPA correlation energy of periodic insulators.
# Result under test: with occupied states on a uniform n*n*n mesh and virtual
# states on the mesh shifted by half a step, the leading error is C/N, N = n^3,
# where C is a regularised lattice sum of the directional q -> 0 limit of the
# integrand F(q). C vanishes for cubic crystals (error then ~ N^(-5/3)), but
# generally not for anisotropic ones.
# Model: sites A and B per cubic cell, H(k) = [[D, f(k)], [f(k), -D]], two
# electrons per cell, Gaussian site charges, no intersite overlap charge.
# k and q are in units of 2 pi / a; energies in hartree, lengths in bohr.
from functools import lru_cache
import numpy as np
from scipy.constants import physical_constants

A_LAT, D, HOP, SIDE, SIGMA = 5.0, 0.05, 0.05, 0.2, 1.0
PREF = 4 * np.pi / A_LAT**3
pi = np.pi


def hop_cubic(x, y, z):
    return HOP * np.cos(pi * x) * np.cos(pi * y) * np.cos(pi * z)


def hop_chain(x, y, z):
    side = np.cos(2 * pi * x) + np.cos(2 * pi * y)
    return HOP * np.cos(pi * z) * (1 + SIDE * side)


HOPS = {"cubic": hop_cubic, "chain": hop_chain}
TAU = {"cubic": np.array([0.5, 0.5, 0.5]), "chain": np.array([0, 0, 0.5])}
G = np.array(list(np.ndindex(11, 11, 11))) - 5
SITE_PHASE = {c: np.cos(2 * pi * G @ TAU[c]) for c in TAU}

# Frequency rule on (0, infinity), including the factor 1/(2 pi)
x_gl, w_gl = np.polynomial.legendre.leggauss(16)
OMEGA_SCALE = 0.12
OMEGA = OMEGA_SCALE * (1 + x_gl) / (1 - x_gl)
W_OMEGA = w_gl * 2 * OMEGA_SCALE / (1 - x_gl)**2 / (2 * pi)


def band_data(crystal, n, q):
    """Half mixing angle and upper band energy on the mesh displaced by q."""
    g = np.arange(n) / n
    f = HOPS[crystal]((g + q[0])[:, None, None], (g + q[1])[None, :, None],
                      (g + q[2])[None, None, :]).ravel()
    return 0.5 * np.arctan(f / D), np.sqrt(D * D + f * f)


@lru_cache(maxsize=None)
def occupied_data(crystal, n):
    half, energy = band_data(crystal, n, (0.0, 0.0, 0.0))
    return np.sin(half), np.cos(half), energy


def coulomb(crystal, q):
    """Same-site and A-B elements of the periodic Coulomb matrix."""
    g2 = np.sum((G + q)**2, axis=1) * (2 * pi / A_LAT)**2
    term = PREF * np.exp(-SIGMA**2 * g2) / g2
    return term.sum(), term @ SITE_PHASE[crystal]


def integrand(crystal, q, n_k):
    """F(q), with the response summed over n_k^3 occupied k points."""
    s, c, e_occ = occupied_data(crystal, n_k)
    half, e_vir = band_data(crystal, n_k, q)
    rho_a, rho_b = -s * np.cos(half), c * np.sin(half)
    gap = e_occ + e_vir
    weight = gap / (gap**2 + OMEGA[:, None]**2)
    pairs = np.stack([rho_a**2, rho_a * rho_b, rho_b**2], axis=1)
    xaa, xab, xbb = (4 / n_k**3 * weight @ pairs).T     # minus chi0
    same, cross = coulomb(crystal, np.asarray(q))
    trace = (xaa + xbb) * same + 2 * xab * cross
    det = (xaa * xbb - xab**2) * (same - cross) * (same + cross)
    return W_OMEGA @ (np.log1p(trace + det) - trace)


def mesh_energy(crystal, n, staggered):
    """Mesh energy; reflections reduce q to one octant; q = 0 is omitted."""
    if staggered:
        m, w = np.arange(n // 2) + 0.5, np.full(n // 2, 2.0)
    else:
        m, w = np.arange(n // 2 + 1.0), np.full(n // 2 + 1, 2.0)
        w[0] = w[-1] = 1.0
    total = 0.0
    for i, j, l in np.ndindex(len(m), len(m), len(m)):
        q = np.array([m[i], m[j], m[l]]) / n
        if q.any():
            total += w[i] * w[j] * w[l] * integrand(crystal, q, n)
    return total / n**3


def limit_energy(crystal, nodes):
    """Infinite-mesh energy by Gauss rules in pyramids with apex at q = 0."""
    x, w = np.polynomial.legendre.leggauss(nodes)
    u, wu = (x + 1) / 2, w / 2
    total = 0.0
    for i, j, l in np.ndindex(nodes, nodes, nodes):
        r = u[i] / 2
        side = integrand(crystal, (r, r * u[j], r * u[l]), 16)
        top = integrand(crystal, (r * u[j], r * u[l], r), 16)
        total += wu[i] / 2 * wu[j] * wu[l] * r * r * (2 * side + top)
    return 8 * total


def plasmon_energy(crystal, n):
    """Staggered energy from RPA eigenvalues and two separate orbital sets."""
    idx = np.array(list(np.ndindex(n, n, n)))

    def diagonalise(points):
        f = HOPS[crystal](*points.T)
        h = np.zeros((len(f), 2, 2))
        h[:, 0, 0], h[:, 1, 1] = D, -D
        h[:, 0, 1] = h[:, 1, 0] = f
        return np.linalg.eigh(h)

    e_o, c_o = diagonalise(idx / n)
    e_v, c_v = diagonalise((idx + 0.5) / n)
    total = 0.0
    for mq in idx:
        target = idx + mq
        flat = (target % n) @ np.array([n * n, n, 1])
        phase = np.cos(2 * pi * (target // n) @ TAU[crystal])
        rho = np.stack([c_o[:, 0, 0] * c_v[flat, 0, 1],
                        c_o[:, 1, 0] * c_v[flat, 1, 1] * phase])
        gap = e_v[flat, 1] - e_o[:, 0]
        same, cross = coulomb(crystal, (mq + 0.5) / n)
        v = np.array([[same, cross], [cross, same]])
        k_mat = 2 / n**3 * rho.T @ v @ rho
        root = np.sqrt(gap)
        squared = np.diag(gap**2) + 2 * root[:, None] * k_mat * root
        modes = np.sqrt(np.linalg.eigvalsh(squared))
        total += 0.5 * (modes.sum() - gap.sum() - np.trace(k_mat))
    return total / n**3


def long_wave_response(crystal, n=20):
    """Static-to-dynamic head susceptibilities and body term at q = 0."""
    k = np.array(list(np.ndindex(n, n, n))) / n
    f = HOPS[crystal](*k.T)
    e2 = D * D + f * f
    gap = 2 * np.sqrt(e2)
    grad = []
    for axis in range(3):
        shifted = k.astype(complex)
        shifted[:, axis] += 1e-20j
        slope = HOPS[crystal](*shifted.T).imag / 1e-20 * A_LAT / (2 * pi)
        grad.append(D * slope / e2)

    def response(freq):
        weight = gap / (gap**2 + np.atleast_1d(freq)[:, None]**2)
        head = PREF * weight @ np.array(grad).T**2 / n**3
        return head, weight @ (f * f / e2) / n**3

    keep = np.any(G != 0, axis=1)
    g2 = np.sum(G[keep]**2, axis=1) * (2 * pi / A_LAT)**2
    body_v = PREF * np.sum(np.exp(-SIGMA**2 * g2) / g2
                           * 2 * (1 - SITE_PHASE[crystal][keep]))
    head, p = response(OMEGA)
    return head, p * body_v, response(0.0)[0][0]


def directional_limit(head, body, directions):
    h = directions**2 @ head.T
    return (np.log1p(h) - h + np.log1p(body) - body) @ W_OMEGA


def lattice_sum(func, staggered, degree):
    """Regularised sum minus integral of |x|^degree func(x/|x|)."""
    size = 38
    m = np.arange(size) + (0.5 if staggered else 0.0)
    w = np.full(size, 2.0)
    if not staggered:
        w[0] = 1.0
    pts = np.stack(np.meshgrid(m, m, m, indexing="ij"), -1).reshape(-1, 3)
    wt = (w[:, None, None] * w[None, :, None] * w[None, None, :]).ravel()
    r2 = np.sum(pts**2, axis=1)
    pts, wt, r2 = pts[r2 > 0], wt[r2 > 0], r2[r2 > 0]
    values = wt * func(pts / np.sqrt(r2)[:, None]) * r2**(degree / 2)
    z, wz = np.polynomial.legendre.leggauss(32)
    phi = 2 * pi * np.arange(16) / 16
    s = np.sqrt(1 - z**2)
    sphere = np.stack([np.outer(s, np.cos(phi)), np.outer(s, np.sin(phi)),
                       np.outer(z, np.ones(16))], -1).reshape(-1, 3)
    mean = np.repeat(wz, 16) @ func(sphere) / 32

    def at(eta):
        radial = (pi / eta)**1.5 * (1.5 / eta if degree == 2 else 1.0)
        return values @ np.exp(-eta * r2) - mean * radial

    return (8 * at(0.03) - 6 * at(0.06) + at(0.12)) / 3


def remove_next(n1, d1, n2, d2):
    """Limit of d(n) = d + const/n^2 from two mesh sizes."""
    return (n2**2 * d2 - n1**2 * d1) / (n2**2 - n1**2)


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


# Block determinant behind the macroscopic dielectric tensor, with wings
rng = np.random.default_rng(3)
raw = rng.normal(size=(7, 7))
resp = raw @ raw.T / 7
body_block = np.eye(4) + resp[3:, 3:]
eps_macro = (np.eye(3) + resp[:3, :3]
             - resp[:3, 3:] @ np.linalg.solve(body_block, resp[3:, :3]))
for _ in range(5):
    d = rng.normal(size=3)
    d /= np.linalg.norm(d)
    project = np.zeros((5, 7))
    project[0, :3], project[1:, 3:] = d, np.eye(4)
    full = np.linalg.det(np.eye(5) + project @ resp @ project.T)
    assert close(full, d @ eps_macro @ d * np.linalg.det(body_block), 1e-10)

mha = 1000.0
print(f"lattice constant {A_LAT:.1f} bohr; charge width {SIGMA:.1f} bohr")
print(f"site energy +-D, D = {D:.3f} Ha; hopping amplitude {HOP:.3f} Ha")
print(f"chain side-coupling ratio {SIDE:.2f}; minimum gap {2 * D:.3f} Ha")

# Eigenvalue formula against frequency integration
for name in HOPS:
    e_modes, e_freq = plasmon_energy(name, 4), mesh_energy(name, 4, True)
    assert close(e_freq, e_modes, 1e-7)
    print(f"{name} n=4 staggered: eigenvalues {e_modes * mha:.7f} mHa, "
          f"frequency {e_freq * mha:.7f} mHa")

# Exponential convergence of the k sum at fixed q
q_fix = (0.17, 0.09, 0.23)
f_ref = integrand("cubic", q_fix, 24)
k_err = [abs(integrand("cubic", q_fix, n) - f_ref) for n in (4, 8, 12)]
assert k_err[1] < 0.05 * k_err[0] and k_err[2] < 0.05 * k_err[1]
print("cubic fixed-q k-sum error, n=4,8,12 (mHa): "
      + ", ".join(f"{e * mha:.2e}" for e in k_err))

# Directional limit from the response tensors against F at small q
limits, f_zero = {}, {}
for name in HOPS:
    head, body, static = long_wave_response(name)
    limits[name] = (lambda v, h=head, b=body: directional_limit(h, b, v))
    for d in ([1, 0, 0], [0, 0, 1], [1, 2, 2], [2, 1, 0]):
        d = np.array(d) / np.linalg.norm(d)
        predicted = limits[name](d[None, :])[0]
        assert close(integrand(name, 1e-3 * d, 20), predicted, 2e-4)
    f_zero[name] = limits[name](np.eye(3))
    print(f"{name} static eps: xx {1 + static[0]:.4f}, zz {1 + static[2]:.4f}")
    print(f"{name} f0 along x {f_zero[name][0] * mha:.5f}, "
          f"along z {f_zero[name][2] * mha:.5f} mHa")
assert close(f_zero["cubic"][0], f_zero["cubic"][2], 1e-10)
assert not close(f_zero["chain"][0], f_zero["chain"][2], 0.1)

# Thermodynamic limits
e_inf = {}
for name in HOPS:
    coarse, e_inf[name] = limit_energy(name, 8), limit_energy(name, 12)
    assert close(coarse, e_inf[name], 1e-6)
    print(f"{name} infinite-mesh energy {e_inf[name] * mha:.7f} mHa per cell; "
          f"8-to-12-node change {abs(coarse - e_inf[name]) * mha:.1e} mHa")
ev = physical_constants["Hartree energy in eV"][0]
print(f"cubic infinite-mesh energy {e_inf['cubic'] * ev:.6f} eV per cell")

# Predicted lattice-sum coefficients
coef = {(c, s): lattice_sum(limits[c], s, 0)
        for c in HOPS for s in (False, True)}
f0_cubic = f_zero["cubic"][0]
assert close(coef["cubic", False], -f0_cubic, 1e-6)
assert abs(coef["cubic", True]) < 1e-6 * abs(f0_cubic)


def anisotropy(r):
    diag = np.ones(3) * r / np.sqrt(3)
    return 1.5 * (integrand("cubic", (r, 0.0, 0.0), 20)
                  - integrand("cubic", diag, 20)) / r**2


beta = (4 * anisotropy(0.02) - anisotropy(0.04)) / 3
quartic_sum = lattice_sum(lambda v: np.sum(v**4, axis=1), True, 2)
next_coef = beta * quartic_sum

# Actual mesh errors
err = {}
for name, sizes in (("cubic", (4, 8, 12, 16, 20)), ("chain", (4, 8, 12, 16))):
    for n in sizes:
        for stag in (False, True):
            err[name, n, stag] = mesh_energy(name, n, stag) - e_inf[name]
print("cubic errors (mHa): standard | standard + f0/N | staggered")
for n in (4, 8, 12, 16, 20):
    std, stg = err["cubic", n, False], err["cubic", n, True]
    print(f"  n={n:2d} N={n**3:4d}: {std * mha:.4e} | "
          f"{(std + f0_cubic / n**3) * mha:.4e} | {stg * mha:.4e}")
print("chain errors (mHa): standard | staggered | staggered - C/N")
for n in (4, 8, 12, 16):
    std, stg = err["chain", n, False], err["chain", n, True]
    print(f"  n={n:2d} N={n**3:4d}: {std * mha:.4e} | {stg * mha:.4e} | "
          f"{(stg - coef['chain', True] / n**3) * mha:.4e}")

# Coefficients extracted from mesh errors against the predictions
for name, stag, n1, n2 in (("cubic", False, 16, 20), ("chain", False, 12, 16),
                           ("chain", True, 12, 16)):
    found = remove_next(n1, n1**3 * err[name, n1, stag],
                        n2, n2**3 * err[name, n2, stag])
    label = "staggered" if stag else "standard"
    print(f"{name} {label} 1/N coefficient: predicted "
          f"{coef[name, stag] * mha:.5f}, from meshes {found * mha:.5f} mHa")
    assert close(found, coef[name, stag], 0.03)
assert abs(coef["chain", True]) > 0.01 * abs(coef["chain", False])
print(f"chain |C staggered / C standard| = "
      f"{abs(coef['chain', True] / coef['chain', False]):.4f}")
found = remove_next(16, 16**5 * err["cubic", 16, True],
                    20, 20**5 * err["cubic", 20, True])
print(f"cubic beta {beta * mha:.5f} mHa; quartic lattice sum {quartic_sum:.6f}")
print(f"cubic staggered N^(-5/3) coefficient: predicted "
      f"{next_coef * mha:.5f}, from meshes {found * mha:.5f} mHa")
assert close(found, next_coef, 0.05)
power = (np.log(abs(err["cubic", 20, True] / err["cubic", 16, True]))
         / np.log(20**3 / 16**3))
print(f"cubic staggered error exponent in N, n=16 to 20: {power:.4f}")
assert abs(power + 5 / 3) < 0.1
print("done: every assertion held")
```

Printed output:

```
lattice constant 5.0 bohr; charge width 1.0 bohr
site energy +-D, D = 0.050 Ha; hopping amplitude 0.050 Ha
chain side-coupling ratio 0.20; minimum gap 0.100 Ha
cubic n=4 staggered: eigenvalues -1.0745217 mHa, frequency -1.0745217 mHa
chain n=4 staggered: eigenvalues -3.6582267 mHa, frequency -3.6582267 mHa
cubic fixed-q k-sum error, n=4,8,12 (mHa): 5.17e-03, 1.69e-06, 1.48e-09
cubic static eps: xx 1.6086, zz 1.6086
cubic f0 along x -2.28631, along z -2.28631 mHa
chain static eps: xx 1.0734, zz 3.0766
chain f0 along x -0.85374, along z -16.06237 mHa
cubic infinite-mesh energy -1.0765647 mHa per cell; 8-to-12-node change 7.2e-10 mHa
chain infinite-mesh energy -3.7426418 mHa per cell; 8-to-12-node change 1.2e-08 mHa
cubic infinite-mesh energy -0.029295 eV per cell
cubic errors (mHa): standard | standard + f0/N | staggered
  n= 4 N=  64: 3.9581e-02 | 3.8570e-03 | 2.0430e-03
  n= 8 N= 512: 4.4093e-03 | -5.6194e-05 | 6.6622e-05
  n=12 N=1728: 1.3155e-03 | -7.6353e-06 | 8.7537e-06
  n=16 N=4096: 5.5637e-04 | -1.8070e-06 | 2.0753e-06
  n=20 N=8000: 2.8520e-04 | -5.9131e-07 | 6.7971e-07
chain errors (mHa): standard | staggered | staggered - C/N
  n= 4 N=  64: 2.9277e-02 | 8.4415e-02 | -5.5024e-03
  n= 8 N= 512: 4.6047e-04 | 1.0989e-02 | -2.5081e-04
  n=12 N=1728: 9.1849e-05 | 3.2948e-03 | -3.5484e-05
  n=16 N=4096: 3.3713e-05 | 1.3964e-03 | -8.5734e-06
cubic standard 1/N coefficient: predicted 2.28631, from meshes 2.28633 mHa
chain standard 1/N coefficient: predicted 0.11036, from meshes 0.11157 mHa
chain staggered 1/N coefficient: predicted 5.75472, from meshes 5.75329 mHa
chain |C staggered / C standard| = 52.1456
cubic beta -4.18413 mHa; quartic lattice sum -0.519366
cubic staggered N^(-5/3) coefficient: predicted 2.17310, from meshes 2.17322 mHa
cubic staggered error exponent in N, n=16 to 20: -1.6674
done: every assertion held
```
